**Same-spin correlation factors of B95 and M06-L**

The program compares a = (τ − τ_W)/τ_unif, the B95 factor D/D_unif, with m = 1 − τ_W/τ, the factor of M06-L. Here τ is the kinetic-energy density of one spin, τ_W its von Weizsäcker form and τ_unif its uniform-gas value. The program asserts that both published functionals give zero correlation energy for the hydrogen 1s and 2p₀ orbitals, and that both reproduce the uniform-gas energy. It also asserts that the current-carrying 2p₊₁ orbital keeps a spurious energy, and that its τ − τ_W equals j²/(2ρ), with j the current density and ρ the density. For a filled p shell it compares orbital sums with the closed forms of a and m and with the tail law of the damped B95 factor. For LiH it asserts the pair identity for τ − τ_W, the bounds 0 ≤ m ≤ 1, and agreement of the assembled B95 energy with libxc. The output shows that a exceeds one in parts of LiH and is about 135 at r = 10 bohr in the p-shell tail, where it keeps growing, while m stays between zero and one.

## Numerical verification

```python
"""
Result under test, for one spin channel (Hartree atomic units):
    a = (tau - tau_W)/tau_unif   Becke 1995 same-spin factor D/D_unif
    m = 1 - tau_W/tau            same-spin factor of M06-L
Both vanish for one real orbital and equal one in the uniform gas.
Elsewhere a = m*tau/tau_unif: m lies in [0,1], a is unbounded.
rho = sum |phi|^2, tau = (1/2) sum |grad phi|^2,
tau_W = |grad rho|^2/(8 rho), tau_unif = C rho^(5/3).
A complex orbital with current density j has tau - tau_W = j^2/(2 rho).
"""
import numpy as np
from scipy import constants
from pyscf import gto, scf, dft
from pyscf.dft import libxc

C = 0.3 * (6 * np.pi**2) ** (2 / 3)
C_SAME, C_OPP = 0.038, 0.0031   # parameters of the Becke 1995 functional


def fields(phi, grad):
    """phi: (orbital, point); grad: (orbital, xyz, point)."""
    rho = np.sum(abs(phi) ** 2, axis=0)
    grad_rho = 2 * np.sum((phi.conj()[:, None] * grad).real, axis=0)
    tau = 0.5 * np.sum(abs(grad) ** 2, axis=(0, 1))
    return rho, grad_rho, tau


def factors(rho, grad_rho, tau):
    tau_w = np.sum(grad_rho**2, axis=0) / (8 * rho)
    return (tau - tau_w) / (C * rho ** (5 / 3)), 1 - tau_w / tau


def damping(rho, grad_rho):
    chi2 = np.sum(grad_rho**2, axis=0) / rho ** (8 / 3)
    return 1 / (1 + C_SAME * chi2) ** 2


def lsda(up, down):
    """Uniform-gas correlation energy per volume."""
    exc = libxc.eval_xc('LDA_C_PW_MOD', np.array([up, down]),
                        spin=1, deriv=1)[0]
    return exc * (up + down)


def functional(code, up, down):
    """Energy per volume of a published meta-GGA from libxc."""
    def rows(f):
        rho, grad_rho, tau = f
        return np.vstack([rho, grad_rho, np.zeros_like(rho), tau])
    exc = libxc.eval_xc(code, np.array([rows(up), rows(down)]),
                        spin=1, deriv=1)[0]
    return exc * (up[0] + down[0])


def exponential_orbital(x, linear, const, kappa):
    """(linear.x + const) exp(-kappa r) and its gradient."""
    linear = np.asarray(linear)
    r = np.sqrt(np.sum(x**2, axis=0))
    poly, decay = linear @ x + const, np.exp(-kappa * r)
    return poly * decay, (linear[:, None] - kappa * poly * x / r) * decay


# --- uniform gas: kinetic energy from an explicit plane-wave sum ---
n = np.arange(-40, 41)
n2 = n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2
n2 = n2[n2 <= 1600]
uniform_ratio = (0.5 * (2*np.pi)**2 * n2.sum()) / (C * len(n2)**(5/3))
assert abs(uniform_ratio - 1) < 2e-3  # finite number of plane waves
print(f"Plane waves per spin: {len(n2)}")
print(f"a from plane-wave sum: {uniform_ratio:.5f}")

# --- uniform limit of the complete published functionals ---
ra = np.array([0.02, 0.03, 0.035])
rb = np.array([0.02, 0.01, 0.005])
zero = np.zeros((3, 3))
ua, ub = (ra, zero, C * ra**(5/3)), (rb, zero, C * rb**(5/3))
reference = lsda(ra, rb)
for code, name in (('MGGA_C_BC95', 'B95'), ('MGGA_C_M06_L', 'M06-L')):
    error = np.max(abs(functional(code, ua, ub) / reference - 1))
    assert error < 1e-4
    print(f"{name} uniform-gas max relative error: {error:.1e}")

# --- one electron: hydrogen orbitals on an axial quadrature grid ---
xr, wr = np.polynomial.legendre.leggauss(200)
xc, wc = np.polynomial.legendre.leggauss(80)
r, wr = 20 * (xr + 1), 20 * wr
R, COS = [v.ravel() for v in np.meshgrid(r, xc, indexing='ij')]
volume = 2 * np.pi * np.outer(wr * r**2, wc).ravel()
points = np.array([R * np.sqrt(1 - COS**2), np.zeros_like(R), R * COS])
norm_p = np.sqrt(0.5**5 / np.pi)
cases = {
    '1s': ([0, 0, 0], 1 / np.sqrt(np.pi), 1.0),
    '2p0': ([0, 0, norm_p], 0.0, 0.5),
    '2p+1': ([norm_p/np.sqrt(2), 1j*norm_p/np.sqrt(2), 0], 0.0, 0.5)}
print("Hydrogen correlation energies (hartree): LSDA, B95, M06-L")
for name, (linear, const, kappa) in cases.items():
    phi, grad = exponential_orbital(points, linear, const, kappa)
    f = fields(phi[None], grad[None])
    assert abs(np.sum(volume * f[0]) - 1) < 1e-8
    empty = tuple(np.zeros_like(q) for q in f)
    e_lsda = np.sum(volume * lsda(f[0], empty[0]))
    e_b95 = np.sum(volume * functional('MGGA_C_BC95', f, empty))
    e_m06 = np.sum(volume * functional('MGGA_C_M06_L', f, empty))
    print(f"  {name}: {e_lsda:.5f}, {e_b95:.6f}, {e_m06:.6f}")
    assert e_lsda < -1e-3
    if name != '2p+1':
        assert abs(e_b95) < 1e-6 and abs(e_m06) < 1e-6
    else:
        assert abs(e_b95) > 1e-5 and abs(e_m06) > 1e-5
        rho, grad_rho, tau = f
        excess = tau - np.sum(grad_rho**2, axis=0) / (8 * rho)
        current = (phi.conj() * grad).imag
        j_term = np.sum(current**2, axis=0) / (2 * rho)
        assert np.max(abs(excess - j_term) / tau) < 1e-10
        closed = rho / (2 * points[0]**2)
        assert np.max(abs(excess - closed) / tau) < 1e-10

# --- filled same-spin p shell, decay constant one ---


def p_shell(x):
    pairs = [exponential_orbital(x, row / np.sqrt(np.pi), 0.0, 1.0)
             for row in np.eye(3)]
    return np.array([p[0] for p in pairs]), np.array([p[1] for p in pairs])


radii = np.array([1.0, 3.0, 6.0, 10.0])
direction = np.array([1.0, 2.0, 2.0]) / 3
f = fields(*p_shell(direction[:, None] * radii))
a, m = factors(*f)
rho_closed = radii**2 * np.exp(-2 * radii) / np.pi
assert np.allclose(a, 1 / (C * radii**2 * rho_closed**(2/3)), rtol=1e-9)
assert np.allclose(m, 2 / (2 + (1 - radii)**2), rtol=1e-9)
damped = a * damping(f[0], f[1])
print("p shell, kappa=1: r (bohr), rho (bohr^-3), a, m, damped a")
for row in zip(radii, f[0], a, m, damped):
    print("  %.1f, %.3e, %.4f, %.4f, %.3e" % row)
# Tail law of the damped factor. The radii are large enough for the
# asymptotic form and small enough that no power of rho underflows.
far = np.array([50.0, 100.0])
ff = fields(*p_shell(direction[:, None] * far))
damped_far = factors(*ff)[0] * damping(ff[0], ff[1])
tail_law = (ff[0]**(2/3)
            / (16 * C * C_SAME**2 * far**2 * (1 - 1/far)**4))
tail_error = np.max(abs(damped_far / tail_law - 1))
assert tail_error < 1e-8
print(f"Damped-a tail law, max relative error: {tail_error:.1e}")

# --- curvature of the same-spin conditional density ---
center, s = np.array([0.8, 0.5, 0.3]), 0.01
shifts = s * np.vstack([np.eye(3), -np.eye(3)]).T
phi0, grad0 = p_shell(center[:, None])
phi1, _ = p_shell(center[:, None] + shifts)
rho0, gr0, tau0 = fields(phi0, grad0)
conditional = np.sum(phi1**2, axis=0) - np.sum(phi0*phi1, axis=0)**2 / rho0
curvature = conditional.mean() / s**2
excess0 = (tau0 - np.sum(gr0**2, axis=0) / (8 * rho0))[0]
assert abs(curvature / (2 * excess0 / 3) - 1) < 1e-3
print(f"Pair curvature, direct: {curvature:.6f} bohr^-5")
print(f"Pair curvature, (2/3)(tau-tau_W): {2*excess0/3:.6f} bohr^-5")
rho_u, x = 0.02, 0.05
k_f = (6 * np.pi**2 * rho_u) ** (1/3)
hole = 1 - (3 * (np.sin(x) - x*np.cos(x)) / x**3)**2
uniform_curvature = rho_u * hole / (x / k_f)**2
assert abs(uniform_curvature / (2*C*rho_u**(5/3)/3) - 1) < 1e-3

# --- LiH: restricted Hartree-Fock, two orbitals per spin ---
bond_angstrom = 1.6
bond = bond_angstrom * 1e-10 / constants.value('Bohr radius')
mol = gto.M(atom=[['Li', (0, 0, 0)], ['H', (0, 0, bond)]],
            unit='Bohr', basis='cc-pvtz', verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
e_hf = mf.kernel()
assert mf.converged
occupied = mf.mo_coeff[:, mf.mo_occ > 0]


def lih_orbitals(coords):
    ao = dft.numint.eval_ao(mol, coords, deriv=1)
    values = np.einsum('dpn,ni->dip', ao, occupied)
    return values[0], values[1:].transpose(1, 0, 2)


grid = dft.gen_grid.Grids(mol)
grid.level = 4
grid.build()
phi, grad = lih_orbitals(grid.coords)
keep = np.sum(phi**2, axis=0) > 1e-10
phi, grad, weight = phi[:, keep], grad[:, :, keep], grid.weights[keep]
f = fields(phi, grad)
rho, grad_rho, tau = f
assert abs(2 * np.sum(weight * rho) - 4) < 1e-4
a, m = factors(*f)
pair = phi[0] * grad[1] - phi[1] * grad[0]
lagrange = np.sum(pair**2, axis=0) / (2 * rho)
assert np.max(abs(a * C * rho**(5/3) - lagrange) / tau) < 1e-10
assert m.min() > -1e-10 and m.max() < 1 + 1e-10

e_same = lsda(rho, np.zeros_like(rho))
damp = damping(rho, grad_rho)
energies = [2 * np.sum(weight * e_same * q)
            for q in (np.ones_like(a), a, m, a * damp)]
dense = rho > 1e-8
cut_change = abs(2 * np.sum((weight * e_same * a)[~dense]))
assert cut_change < 1e-4
chi2 = np.sum(grad_rho**2, axis=0) / rho**(8/3)
e_opp = np.sum(weight * (lsda(rho, rho) - 2 * e_same)
               / (1 + 2 * C_OPP * chi2))
b95_total = np.sum(weight * functional('MGGA_C_BC95', f, f))
m06_total = np.sum(weight * functional('MGGA_C_M06_L', f, f))
assert abs(energies[3] + e_opp - b95_total) < 1e-5
print(f"LiH bond length: {bond:.4f} bohr")
print(f"LiH RHF/cc-pVTZ energy: {e_hf:.6f} hartree")
print("LiH same-spin correlation energies, both spins (hartree)")
for label, value in zip(("bare", "with a", "with m", "with damped a"),
                        energies):
    print(f"  {label}: {value:.5f}")
print(f"LiH B95 opposite-spin part: {e_opp:.5f} hartree")
print(f"LiH B95 total correlation: {b95_total:.5f} hartree")
print(f"LiH M06-L total correlation: {m06_total:.5f} hartree")
print(f"Low-density change of 'with a': {cut_change:.1e} hartree")
share = np.sum((weight * rho)[a > 1]) / np.sum(weight * rho)
print(f"LiH share of electrons where a > 1, on this grid: {share:.4f}")
visible = rho > 1e-3
print(f"LiH largest grid a where rho > 1e-3 bohr^-3: {a[visible].max():.3f}")

z = np.array([-3.0, -1.5, 0.5, 1.0, 1.5, 2.0, 2.5, 4.0])
axis = np.column_stack([np.zeros_like(z), np.zeros_like(z), z])
f_axis = fields(*lih_orbitals(axis))
a_axis, m_axis = factors(*f_axis)
ratio = f_axis[2] / (C * f_axis[0]**(5/3))
print("LiH axis, Li at 0: z (bohr), rho (bohr^-3), tau/tau_unif, a, m")
for row in zip(z, f_axis[0], ratio, a_axis, m_axis):
    print("  %.1f, %.5f, %.4f, %.4f, %.4f" % row)

print("finished without a failed check")
```

Output:

```
Plane waves per spin: 267761
a from plane-wave sum: 1.00000
B95 uniform-gas max relative error: 1.1e-16
M06-L uniform-gas max relative error: 4.4e-16
Hydrogen correlation energies (hartree): LSDA, B95, M06-L
  1s: -0.02218, -0.000000, 0.000000
  2p0: -0.01323, -0.000000, 0.000000
  2p+1: -0.01246, -0.003149, -0.002605
p shell, kappa=1: r (bohr), rho (bohr^-3), a, m, damped a
  1.0, 4.308e-02, 1.7854, 1.0000, 1.785e+00
  3.0, 7.101e-03, 0.6599, 0.3333, 8.247e-02
  6.0, 7.041e-05, 3.5743, 0.0741, 9.032e-04
  10.0, 6.561e-08, 134.8770, 0.0241, 2.354e-06
Damped-a tail law, max relative error: 1.3e-12
Pair curvature, direct: 0.029301 bohr^-5
Pair curvature, (2/3)(tau-tau_W): 0.029302 bohr^-5
LiH bond length: 3.0236 bohr
LiH RHF/cc-pVTZ energy: -7.986646 hartree
LiH same-spin correlation energies, both spins (hartree)
  bare: -0.10539
  with a: -0.02775
  with m: -0.00398
  with damped a: -0.00164
LiH B95 opposite-spin part: -0.08268 hartree
LiH B95 total correlation: -0.08432 hartree
LiH M06-L total correlation: -0.08152 hartree
Low-density change of 'with a': 3.6e-05 hartree
LiH share of electrons where a > 1, on this grid: 0.0683
LiH largest grid a where rho > 1e-3 bohr^-3: 19.273
LiH axis, Li at 0: z (bohr), rho (bohr^-3), tau/tau_unif, a, m
  -3.0, 0.00001, 965.8919, 691.5708, 0.7160
  -1.5, 0.00286, 30.8512, 0.0214, 0.0007
  0.5, 0.39934, 1.5078, 0.0329, 0.0218
  1.0, 0.03586, 5.8408, 2.6014, 0.4454
  1.5, 0.02105, 1.6990, 1.4746, 0.8679
  2.0, 0.03797, 0.4782, 0.0473, 0.0989
  2.5, 0.07726, 0.3628, 0.0017, 0.0047
  4.0, 0.02615, 1.1181, 0.0001, 0.0001
finished without a failed check
```
